# Zero-Temperature Swing of a Sharp Two-Dimensional Band at Fixed Carrier Density: verification in Python

```python
# Result under test: for a sharp 2D band edge with density of states D and
# ideal gate coupling d(mu) = q dV, the swing S = dV/dlog10(n) is
#   S = ln(10) (n/(q D)) / (1 - exp(-n/(D k T))),
# which tends to ln(10) n/(q D) when T -> 0 at fixed carrier density n.
# mu: Fermi level measured from the band edge; k: Boltzmann constant.
# Units inside: energy meV, density cm^-2, D in 1/(meV cm^2), voltage mV,
# length nm. An energy in meV divided by q is the same number in mV.
import numpy as np
from scipy import constants as const
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq
from scipy.special import expit

q, hbar, m0, eps0 = const.e, const.hbar, const.m_e, const.epsilon_0
k_mev = const.k / q * 1e3
LN10 = np.log(10.0)
hb2_2m0 = hbar**2 / (2 * m0) / q * 1e3 * 1e18      # meV nm^2


def close(a, b, tol):
    return abs(a - b) <= tol * abs(b)


def dos_2d(degeneracy, mass):
    return degeneracy * mass * m0 / (2 * np.pi * hbar**2) * q * 1e-3 * 1e-4


def integrate(fun, points, nodes=120):
    x, w = np.polynomial.legendre.leggauss(nodes)
    pts = np.unique(points)
    total = 0.0
    for a, b in zip(pts[:-1], pts[1:]):
        total += 0.5 * (b - a) * np.dot(w, fun(0.5 * (b - a) * x + 0.5 * (a + b)))
    return total


def density(mu, kT, dos, tail=0.0, nodes=120):
    """Carrier density by quadrature of density of states times occupation."""
    low, top = -40 * tail, max(mu, 0.0) + 40 * kT
    inner = [p for p in (mu - 40 * kT, mu, mu + 40 * kT, 0.0) if low < p < top]

    def integrand(E):
        shape = np.exp(np.minimum(E, 0.0) / tail) if tail > 0 else 1.0
        return dos * shape * expit(-(E - mu) / kT)
    return integrate(integrand, [low, top] + inner, nodes)


def fermi_level(n, n_of_mu, kT, dos, tail=0.0):
    return brentq(lambda mu: n_of_mu(mu) / n - 1.0, -30 * (kT + tail),
                  5 * n / dos + 40 * kT, xtol=1e-13)


def swing(signal, mu, kT):
    """mV per decade of signal(mu), by central difference."""
    h = 1e-3 * kT
    return LN10 * 2 * h / (np.log(signal(mu + h)) - np.log(signal(mu - h)))


def swing_at_density(n, T, dos, tail=0.0, nodes=120):
    kT = k_mev * T
    f = lambda mu: density(mu, kT, dos, tail, nodes)
    mu = fermi_level(n, f, kT, dos, tail)
    return swing(f, mu, kT), mu


def swing_formula(n, T, dos):
    return LN10 * n / dos / (-np.expm1(-n / (dos * k_mev * T)))


# Example parameters: rough values for a fully depleted silicon film
mt, ml = 0.19, 0.916
n0, T0 = 1e11, 4.2
t_film, t_ox, t_box, L_channel = 7.0, 1.0, 25.0, 1000.0
k_si, k_ox = 11.7, 3.9
tail_width, valley_split = 3.0, 0.3
D = dos_2d(4, mt)
S0 = LN10 * n0 / D
T_star = n0 / (D * k_mev)

# Density of states against a direct count of plane waves in a periodic box
box, E_max = 5000.0, 10.0
radius2 = E_max * mt / hb2_2m0 * (box / (2 * np.pi))**2
i = np.arange(-int(radius2**0.5) - 1, int(radius2**0.5) + 2)
count = 4 * np.sum(i[:, None]**2 + i[None, :]**2 <= radius2)
assert close(count / (box * 1e-7)**2 / E_max, D, 3e-3)

# Closed form, bounds and both limits against quadrature plus differences
for n in (1e9, 1e10, 1e11, 1e12):
    for T in (1.0, 4.2, 77.0, 300.0):
        S_num, mu_num = swing_at_density(n, T, D)
        assert close(S_num, swing_formula(n, T, D), 2e-6)
        a, b = LN10 * k_mev * T, LN10 * n / D
        assert max(a, b) * (1 - 2e-6) <= S_num <= (a + b) * (1 + 2e-6)
for T in (4.2, 2.0, 1.0):
    excess = swing_at_density(n0, T, D)[0] / S0 - 1
    assert abs(excess - 1 / np.expm1(T_star / T)) < 2e-6
T_cold = 0.1
S_cold, mu_cold = swing_at_density(n0, T_cold, D)
assert close(S_cold, S0, 1e-6) and close(mu_cold, n0 / D, 1e-6)
assert close(swing_at_density(1e6, T0, D)[0], LN10 * k_mev * T0, 1e-4)
S_ref, mu_ref = swing_at_density(n0, T0, D)
node_shift = abs(swing_at_density(n0, T0, D, nodes=240)[0] - S_ref)
assert node_shift < 1e-6


# Other current laws: saturated diffusive and linear ballistic
def saturated_current(mu, kT):
    start = min(mu, 0.0)
    f = lambda u: np.array([density(v, kT, D) for v in u])
    return integrate(f, [start - 40 * kT, start, mu])


def ballistic_conductance(mu, kT):
    def integrand(E):
        occ = expit(-(E - mu) / kT)
        return np.sqrt(E) * occ * (1 - occ) / kT
    return integrate(integrand, [mu - 40 * kT, mu, mu + 40 * kT])


kTc = k_mev * T_cold
ratio_sat = swing(lambda u: saturated_current(u, kTc), mu_cold, kTc) / S0
ratio_bal = swing(lambda u: ballistic_conductance(u, kTc), mu_cold, kTc) / S0
# tolerance covers the thermal correction of order (kT/mu)^2 at T_cold
assert close(ratio_sat, 0.5, 2e-3) and close(ratio_bal, 2.0, 2e-3)
kT300 = k_mev * 300
mu_dilute = swing_at_density(1e9, 300, D)[1]
S_sat_dilute = swing(lambda u: saturated_current(u, kT300), mu_dilute, kT300)
assert close(S_sat_dilute, LN10 * kT300, 1e-3)

# Finite gate stack, carriers in a sheet at mid-film
half = t_film / 2
C_front = eps0 / ((t_ox / k_ox + half / k_si) * 1e-9)
C_back = eps0 / ((t_box / k_ox + half / k_si) * 1e-9)
body = 1 + C_back / C_front
charge_mV = q * n0 * 1e4 / C_front * 1e3
kT0 = k_mev * T0
n_mu = lambda u: density(u, kT0, D)
V_gate = body * mu_ref + charge_mV


def density_at_gate(V):
    balance = lambda u: V - body * u - charge_mV * n_mu(u) / n0
    return n_mu(brentq(balance, mu_ref - kT0, mu_ref + kT0, xtol=1e-13))


dV = 0.01
S_stack = LN10 * 2 * dV / np.log(density_at_gate(V_gate + dV)
                                 / density_at_gate(V_gate - dV))
assert close(S_stack, body * S_ref + LN10 * charge_mV, 1e-5)
C_quantum = q**2 * D * 1e4 / (q * 1e-3)
assert close(LN10 * charge_mV / S0, C_quantum / C_front, 1e-10)

# Exponential band tail, continuous with the band at its edge
for W in (0.3, 3.0):
    S_tail = swing_at_density(n0, T_cold, D, W)[0]
    assert close(S_tail, LN10 * max(W, n0 / D), 1e-4)
S_tail_T0 = swing_at_density(n0, T0, D, tail_width)[0]


# Several subbands: valley splitting and higher levels of the film
def swing_levels(n, T, levels):
    kT = k_mev * T
    f = lambda u: sum(density(u - E, kT, g) for E, g in levels)
    return swing(f, fermi_level(n, f, kT, D), kT)


split = lambda gap: [(0.0, D / 2), (gap, D / 2)]
assert close(swing_levels(n0, T_cold, split(0.3)), S0, 1e-5)
assert close(swing_levels(n0, T_cold, split(2.0)), 2 * S0, 1e-5)
S_split = swing_levels(n0, T0, split(valley_split))
well = lambda j, m: hb2_2m0 / m * (j * np.pi / t_film)**2
N = 1000
h = t_film / (N + 1)
levels_fd = eigh_tridiagonal(np.full(N, 2.0) * hb2_2m0 / ml / h**2,
                             np.full(N - 1, -1.0) * hb2_2m0 / ml / h**2,
                             eigvals_only=True, select='i', select_range=(0, 1))
assert close(levels_fd[1] - levels_fd[0], well(2, ml) - well(1, ml), 1e-4)
gap_2 = well(2, ml) - well(1, ml)
gap_prime = well(1, mt) - well(1, ml)
D_prime = dos_2d(8, np.sqrt(mt * ml))
ladder = [(well(j, ml) - well(1, ml), D) for j in range(1, 6)]
ladder += [(well(j, mt) - well(1, ml), D_prime) for j in range(1, 4)]
S_300_one = swing_at_density(n0, 300, D)[0]
S_300_all = swing_levels(n0, 300, ladder)


# Exchange at zero temperature with the interaction screened by both gates
def interaction(p):
    def side(thickness):
        Y, t = k_ox / np.tanh(p * thickness), np.tanh(p * half)
        return k_si * (Y + k_si * t) / (k_si + Y * t)
    return q / eps0 * 1e12 / (p * (side(t_ox) + side(t_box)))


def exchange_level(n):
    kF = np.sqrt(4 * np.pi * n * 1e-14 / 4)
    f = lambda p: p * interaction(p) * 2 * np.arccos(p / (2 * kF))
    return -integrate(f, [0.0, 2 * kF]) / (4 * np.pi**2)


contact = -q * 1e8 * 1e4 / (C_front + C_back) * 1e3 / 4
assert close(exchange_level(1e8), contact, 1e-2)
slope = (exchange_level(1.01 * n0) - exchange_level(0.99 * n0)) / 0.02
S_exchange = LN10 * body * slope

# Tunnelling through the channel, Fermi level n/D below a flat barrier top
kappa = np.sqrt(mt * n0 / D / hb2_2m0)
log_tunnel = -2 * kappa * L_channel / LN10

print(f"In-plane mass, lowest ladder: {mt:.3f} m0; out-of-plane: {ml:.3f} m0")
print(f"Carrier density n: {n0:.1e} cm^-2")
print(f"Film, gate oxide, buried oxide: {t_film}, {t_ox}, {t_box} nm")
print(f"Relative permittivity, silicon and oxide: {k_si}, {k_ox}")
print(f"Density of states D: {D*1e3:.4e} 1/(eV cm^2)")
print(f"Box count / formula for D: {count/(box*1e-7)**2/E_max/D:.5f}")
print(f"Band filling n/D: {n0/D:.4f} meV")
print(f"Crossover temperature n/(kD): {T_star:.3f} K")
print(f"Zero-temperature limit ln10 n/(qD): {S0:.4f} mV/decade")
print(f"The same limit: {S0*1e-3:.4e} V/decade")
for T in (300.0, 77.0, 20.0, 4.2, 2.0, 1.0, 0.1):
    S_T, mu_T = swing_at_density(n0, T, D)
    print(f"T={T:5.1f} K: S={S_T:.4f}, ln10 kT/q={LN10*k_mev*T:.4f} mV/decade,"
          f" mu={mu_T:.4f} meV")
for n in (1e9, 1e10, 1e12):
    print(f"n={n:.0e} cm^-2, {T0} K: S={swing_at_density(n, T0, D)[0]:.4f},"
          f" T=0 limit={LN10*n/D:.4f} mV/decade")
print(f"n/(DkT) at {T0} K: {T_star/T0:.4f}")
print(f"Shift of S on doubling quadrature nodes: {node_shift:.1e} mV/decade")
print(f"Saturated diffusive swing / limit at {T_cold} K: {ratio_sat:.4f}")
print(f"Linear ballistic swing / limit at {T_cold} K: {ratio_bal:.4f}")
print(f"Front capacitance: {C_front*100:.4f} uF/cm^2")
print(f"Back capacitance: {C_back*100:.4f} uF/cm^2")
print(f"Quantum capacitance q^2 D: {C_quantum*100:.3f} uF/cm^2")
print(f"Quantum / front capacitance: {C_quantum/C_front:.3f}")
print(f"Body factor 1 + C_back/C_front: {body:.4f}")
print(f"Mobile-charge term ln10 q n/C_front: {LN10*charge_mV:.3f} mV/decade")
print(f"Swing with gate stack at {T0} K: {S_stack:.3f} mV/decade")
print(f"Tail width: {tail_width} meV; D times width: {D*tail_width:.3e} cm^-2")
print(f"Tail floor ln10 W/q at T=0: {LN10*tail_width:.3f} mV/decade")
print(f"Ideal-gate swing with tail at {T0} K: {S_tail_T0:.3f} mV/decade")
print(f"Valley splitting {valley_split} meV, {T0} K: S={S_split:.4f} mV/decade")
print(f"Splitting above which the T=0 limit doubles: {2*n0/D:.4f} meV")
print(f"Flat well, infinite walls: gap to second subband: {gap_2:.2f} meV; to other valleys: {gap_prime:.2f} meV")
print(f"Density filling up to second subband of that well: {D*gap_2:.3e} cm^-2")
print(f"300 K swing, one subband: {S_300_one:.3f} mV/decade")
print(f"300 K swing, {len(ladder)} subbands: {S_300_all:.3f} mV/decade")
print(f"Exchange term in gate swing, T=0: {S_exchange:.3f} mV/decade")
print(f"Exchange term, contact limit: {-LN10*charge_mV/4:.3f} mV/decade")
print(f"Channel length: {L_channel:.0f} nm")
print(f"log10 of tunnel factor exp(-2 kappa L): {log_tunnel:.1f}")
print("verified")
```

It prints:

```
In-plane mass, lowest ladder: 0.190 m0; out-of-plane: 0.916 m0
Carrier density n: 1.0e+11 cm^-2
Film, gate oxide, buried oxide: 7.0, 1.0, 25.0 nm
Relative permittivity, silicon and oxide: 11.7, 3.9
Density of states D: 1.5874e+14 1/(eV cm^2)
Box count / formula for D: 0.99990
Band filling n/D: 0.6300 meV
Crossover temperature n/(kD): 7.310 K
Zero-temperature limit ln10 n/(qD): 1.4506 mV/decade
The same limit: 1.4506e-03 V/decade
T=300.0 K: S=60.2547, ln10 kT/q=59.5264 mV/decade, mu=-95.7109 meV
T= 77.0 K: S=16.0152, ln10 kT/q=15.2785 mV/decade, mu=-15.3054 meV
T= 20.0 K: S=4.7378, ln10 kT/q=3.9684 mV/decade, mu=-1.4100 meV
T=  4.2 K: S=1.7591, ln10 kT/q=0.8334 mV/decade, mu=0.5602 meV
T=  2.0 K: S=1.4891, ln10 kT/q=0.3968 mV/decade, mu=0.6255 meV
T=  1.0 K: S=1.4515, ln10 kT/q=0.1984 mV/decade, mu=0.6299 meV
T=  0.1 K: S=1.4506, ln10 kT/q=0.0198 mV/decade, mu=0.6300 meV
n=1e+09 cm^-2, 4.2 K: S=0.8406, T=0 limit=0.0145 mV/decade
n=1e+10 cm^-2, 4.2 K: S=0.9080, T=0 limit=0.1451 mV/decade
n=1e+12 cm^-2, 4.2 K: S=14.5056, T=0 limit=14.5056 mV/decade
n/(DkT) at 4.2 K: 1.7406
Shift of S on doubling quadrature nodes: 6.6e-12 mV/decade
Saturated diffusive swing / limit at 0.1 K: 0.5003
Linear ballistic swing / limit at 0.1 K: 1.9994
Front capacitance: 1.5938 uF/cm^2
Back capacitance: 0.1320 uF/cm^2
Quantum capacitance q^2 D: 25.433 uF/cm^2
Quantum / front capacitance: 15.958
Body factor 1 + C_back/C_front: 1.0828
Mobile-charge term ln10 q n/C_front: 23.148 mV/decade
Swing with gate stack at 4.2 K: 25.052 mV/decade
Tail width: 3.0 meV; D times width: 4.762e+11 cm^-2
Tail floor ln10 W/q at T=0: 6.908 mV/decade
Ideal-gate swing with tail at 4.2 K: 6.908 mV/decade
Valley splitting 0.3 meV, 4.2 K: S=1.7812 mV/decade
Splitting above which the T=0 limit doubles: 1.2599 meV
Flat well, infinite walls: gap to second subband: 25.13 meV; to other valleys: 32.01 meV
Density filling up to second subband of that well: 3.990e+12 cm^-2
300 K swing, one subband: 60.255 mV/decade
300 K swing, 8 subbands: 59.672 mV/decade
Exchange term in gate swing, T=0: -4.232 mV/decade
Exchange term, contact limit: -5.787 mV/decade
Channel length: 1000 nm
log10 of tunnel factor exp(-2 kappa L): -48.7
verified
```
